# Radical capture on an inverse-sixth attraction and the sixth-root temperature law: a numerical check

```python
"""Classical capture on V(r) = -C6/r^6.
Result under test:
  k(T) = (3 pi/2) Gamma(5/3) sqrt(8 kT/(pi mu)) (2 C6/kT)^(1/3)  ~  T^(1/6)
mu: reduced mass, E: collision energy, b: impact parameter, L: angular momentum,
kT: thermal energy. Atomic units inside, unless a name says otherwise.
The example has rough round parameters for GeH3 + GeH3 in germanium deposition.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import gamma, gammaln

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
TIME_S = sc.physical_constants["atomic unit of time"][0]
BOHR_A = BOHR_M * 1e10
DALTON = sc.atomic_mass / sc.m_e
KB_EV = sc.k / sc.e
RATE_CM3 = (BOHR_M * 100) ** 3 / TIME_S


def thermal(T):
    return KB_EV * T / HARTREE_EV


def b2_formula(C6, E):
    return 1.5 * (2 * C6 / E) ** (1 / 3)


def rate_formula(C6, mu, T):
    kT = thermal(T)
    return (1.5 * np.pi * gamma(5 / 3) * np.sqrt(8 * kT / (np.pi * mu))
            * (2 * C6 / kT) ** (1 / 3))


def numerical_capture(r, V, mu, T):
    """Maxwell average of v*sigma; sigma = pi*min[r^2(1-V/E)] on a grid.
    Returns the rate coefficient and mean energy of captured pairs over kT."""
    kT = thermal(T)
    log_x = np.linspace(np.log(1e-6), np.log(60), 400)
    E = kT * np.exp(log_x)
    v = np.sqrt(2 * E / mu)
    b2 = np.min(r**2 * (1 - V / E[:, None]), axis=1)
    maxwell = (4 * np.pi * (mu / (2 * np.pi * kT)) ** 1.5 * v**2
               * np.exp(-mu * v**2 / (2 * kT)))
    flux = v * np.pi * b2 * maxwell * v
    k = trapezoid(flux, 0.5 * log_x)
    return k, trapezoid(flux * E / kT, 0.5 * log_x) / k


def exponent(rate, T, step=1.05):
    return np.log(rate(T * step) / rate(T / step)) / (2 * np.log(step))


# ---------- Example parameters (rough round values) ----------
T0, P_TORR = 700.0, 20.0
mass_u, C6_eV = 76.0, 200.0
C8_over_C6_A2 = 10.0
bond_eV, bond_A, morse_per_A = 2.8, 2.4, 1.6
modes, quantum_eV, prefactor = 18, 0.10, 1e16
efficiency, collision_A, carrier_u = 0.1, 4.0, 2.0
radicals_cm3 = 1e12

mu = mass_u / 2 * DALTON
C6 = C6_eV / HARTREE_EV / BOHR_A**6
kT0 = thermal(T0)
r = np.geomspace(1.0, 800.0, 4000)
V6 = -C6 / r**6


# ---------- Critical impact parameter from actual trajectories ----------
def is_captured(b, E=0.5):
    """Unit mass, V = -1/r^6; capture means reaching r = 0.3."""
    def motion(t, y):
        pull = -6 / (y[0]**2 + y[1]**2) ** 4
        return [y[2], y[3], pull * y[0], pull * y[1]]

    def inner(t, y):
        return np.hypot(y[0], y[1]) - 0.3
    inner.terminal = True
    path = solve_ivp(motion, (0, 80), [-30.0, b, np.sqrt(2 * E), 0.0],
                     method="DOP853", rtol=1e-9, atol=1e-10, events=inner)
    return len(path.t_events[0]) > 0


low, high = 1.0, 2.5
assert is_captured(low) and not is_captured(high)
for _ in range(14):
    middle = 0.5 * (low + high)
    if is_captured(middle):
        low = middle
    else:
        high = middle
b_trajectory = 0.5 * (low + high)
b_reduced = np.sqrt(b2_formula(1.0, 0.5))
assert abs(b_trajectory / b_reduced - 1) < 1e-3

# ---------- Barrier position, cross section and curvature ----------
for E in kT0 * np.array([0.1, 1.0, 5.0]):
    g = r**2 * (1 - V6 / E)
    assert abs(g.min() / b2_formula(C6, E) - 1) < 1e-5
    assert abs(r[g.argmin()] / (2 * C6 / E) ** (1 / 6) - 1) < 2e-3

E_mean = 5 / 3 * kT0
r_star = (2 * C6 / E_mean) ** (1 / 6)
b_max = np.sqrt(b2_formula(C6, E_mean))
L_max = b_max * np.sqrt(2 * mu * E_mean)


def effective(x):
    return E_mean * b_max**2 / x**2 - C6 / x**6


h = 1e-3 * r_star
curvature = (effective(r_star + h) - 2 * effective(r_star)
             + effective(r_star - h)) / h**2
assert abs(effective(r_star) / E_mean - 1) < 1e-10
assert abs(curvature / (-24 * C6 / r_star**8) - 1) < 1e-4
barrier_quantum = np.sqrt(-curvature / mu)
tunnelling = (barrier_quantum / kT0) ** 2 / 24

# ---------- Thermal coefficient, exponent, mean captured energy ----------
for T in (300.0, 700.0, 1500.0):
    k_num, mean_x = numerical_capture(r, V6, mu, T)
    assert abs(k_num / rate_formula(C6, mu, T) - 1) < 1e-5
    assert abs(mean_x - 5 / 3) < 1e-4
slope6 = exponent(lambda T: numerical_capture(r, V6, mu, T)[0], T0)
slope4 = exponent(lambda T: numerical_capture(r, -10 / r**4, mu, T)[0], T0)
assert abs(slope6 - 1 / 6) < 1e-3
assert abs(slope4) < 1e-3
k_num, mean_x = numerical_capture(r, V6, mu, T0)
k0 = rate_formula(C6, mu, T0)

# ---------- Sum over whole-number angular momenta ----------
L = np.arange(1000)
barriers = np.array([np.max(l * (l + 1) / (2 * mu * r**2) + V6) for l in L])
k_waves = ((2 * np.pi / (mu * kT0)) ** 1.5 * kT0 / (2 * np.pi)
           * np.sum((2 * L + 1) * np.exp(-barriers / kT0)))
assert abs(k_waves / k0 - 1) < 1e-4

# ---------- Fraction of singlet states of two spin-half radicals ----------
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
spin_levels = np.linalg.eigvalsh(sum(np.kron(s, s) for s in (sx, sy, sz)))
singlet = np.mean(spin_levels < 0)
assert abs(singlet - 0.25) < 1e-12

# ---------- Neglected forces: C8 and a Morse model of the bond tail (the real tail may be shorter) ----------
C8 = C6 * C8_over_C6_A2 / BOHR_A**2
ratio_C8 = numerical_capture(r, V6 - C8 / r**8, mu, T0)[0] / k0
r_bond = np.geomspace(bond_A / BOHR_A, 800.0, 4000)
decay = np.exp(-morse_per_A * (r_bond * BOHR_A - bond_A))
V_bond = (bond_eV / HARTREE_EV * (decay**2 - 2 * decay) - C6 / r_bond**6)


def bond_rate(T):
    return numerical_capture(r_bond, V_bond, mu, T)[0]


bond_table = [(T, bond_rate(T) / rate_formula(C6, mu, T),
               exponent(bond_rate, T)) for T in (1.0, 10.0, 100.0, T0)]
assert abs(bond_rate(0.1) / rate_formula(C6, mu, 0.1) - 1) < 1e-2
assert bond_table[-1][1] > 1


def bond_attraction_eV(x_A):
    e = np.exp(-morse_per_A * (x_A - bond_A))
    return bond_eV * (2 * e - e**2)


r_equal = brentq(lambda x: bond_attraction_eV(x) - C6_eV / x**6, 4, 20)
T_equal = 2 * C6_eV / r_equal**6 / (5 / 3 * KB_EV)
r_star_A = r_star * BOHR_A

# ---------- Collisional stabilisation of the energised molecule ----------
threshold = round(bond_eV / quantum_eV)


def stabilisation(T, torr):
    """Quantum Kassel model with equal oscillators. The only exit is back to
    the two radicals; the lower exit to germane and germylene, which can take
    most of the molecules at low pressure, is left out. Returns the stabilised
    fraction, mean excess energy (eV), effective collision rate (1/s)."""
    j = np.arange(400)
    n = j + threshold
    x = quantum_eV / (KB_EV * T)
    population = np.exp(gammaln(n + modes) - gammaln(modes) - gammaln(n + 1)
                        - n * x + modes * np.log1p(-np.exp(-x)))
    dissociation = prefactor * np.exp(gammaln(n + 1) + gammaln(j + modes)
                                      - gammaln(j + 1) - gammaln(n + modes))
    formation = dissociation * population
    high_pressure = prefactor * np.exp(-threshold * x)
    assert abs(formation.sum() / high_pressure - 1) < 1e-8
    formation = formation / formation.sum()
    molecule_u = 2 * mass_u
    pair_kg = (carrier_u * molecule_u / (carrier_u + molecule_u)
               * sc.atomic_mass)
    density = torr * sc.torr / (sc.k * T)
    collisions = (efficiency * density * np.pi * (collision_A * 1e-10) ** 2
                  * np.sqrt(8 * sc.k * T / (np.pi * pair_kg)))
    fraction = np.sum(formation * collisions / (collisions + dissociation))
    return fraction, quantum_eV * np.sum(j * formation), collisions


S_low, excess_eV, effective_collisions = stabilisation(T0, P_TORR)
S_atm = stabilisation(T0, 760.0)[0]
assert S_low < S_atm < 1
assert stabilisation(T0, 1e9)[0] > 0.999
slope_falloff = exponent(
    lambda T: rate_formula(C6, mu, T) * stabilisation(T, P_TORR)[0], T0)
assert slope_falloff < slope6

k_cm3 = k0 * RATE_CM3
k_singlet = singlet * k_cm3
half_life_ms = 1e3 / (k_singlet * radicals_cm3)


# ---------- Printed numbers ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough round values)")
show("temperature", T0, "K")
show("pressure", P_TORR, "Torr")
show("radical mass", mass_u, "u")
show("C6", C6_eV, "eV angstrom^6")
show("C8/C6", C8_over_C6_A2, "angstrom^2")
show("bond energy", bond_eV, "eV")
show("bond length", bond_A, "angstrom")
show("Morse range parameter", morse_per_A, "1/angstrom")
show("oscillators in molecule", modes)
show("oscillator quantum", quantum_eV, "eV")
show("dissociation prefactor", prefactor, "1/s")
show("collision efficiency", efficiency)
show("collision radius", collision_A, "angstrom")
show("carrier gas mass", carrier_u, "u")
show("radical density", radicals_cm3, "cm^-3")
print("CAPTURE")
show("critical b, trajectories (reduced units)", b_trajectory, "", 5)
show("critical b, formula (reduced units)", b_reduced, "", 5)
show("kT", KB_EV * T0, "eV")
show("mean captured energy 5kT/3", E_mean * HARTREE_EV, "eV")
show("barrier radius at that energy", r_star_A, "angstrom")
show("critical b at that energy", b_max * BOHR_A, "angstrom")
show("cross section there", np.pi * (b_max * BOHR_A)**2, "angstrom^2")
show("largest captured L there", L_max, "hbar")
show("k_cap, formula", k_cm3, "cm^3/s", 5)
show("k_cap, formula", k_cm3 * 1e24, "angstrom^3/s", 5)
show("k_cap, numerical average", k_num * RATE_CM3, "cm^3/s", 5)
show("k_cap, angular momentum sum", k_waves * RATE_CM3, "cm^3/s", 5)
show("numerical mean captured energy / kT", mean_x, "", 5)
show("numerical exponent, inverse sixth", slope6, "", 4)
print(f"numerical exponent, inverse fourth: {slope4:.4f}")
for T in (500.0, 900.0):
    show(f"k_cap at {T:.0f} K", rate_formula(C6, mu, T) * RATE_CM3, "cm^3/s")
show("ratio k_cap(900 K)/k_cap(500 K)",
     rate_formula(C6, mu, 900) / rate_formula(C6, mu, 500))
show("singlet fraction", singlet)
show("singlet capture coefficient", k_singlet, "cm^3/s")
show("radical half-life if all stabilised", half_life_ms, "ms", 3)
print("NEGLECTED EFFECTS")
show("barrier quantum", barrier_quantum * HARTREE_EV, "eV", 3)
show("relative tunnelling correction at mean captured energy", tunnelling, "", 2)
show("k with C8 / k_cap", ratio_C8, "", 3)
show("bond attraction at barrier radius", bond_attraction_eV(r_star_A), "eV", 3)
show("dispersion at barrier radius", C6_eV / r_star_A**6, "eV", 3)
show("radius where Morse attraction and dispersion are equal", r_equal, "angstrom", 3)
show("temperature with barrier there, dispersion alone", T_equal, "K", 2)
for T, ratio, slope in bond_table:
    print(f"with Morse bond tail, {T:.0f} K: k/k_cap {ratio:.3f}, exponent {slope:.3f}")
show("same at 700 K, times 1/4 for facing", bond_table[-1][1] / 4, "", 2)
show("mean excess energy of new molecule", excess_eV, "eV", 3)
show("effective collision rate", effective_collisions, "1/s", 2)
print(f"stabilised fraction, return to radicals the only exit: {S_low:.2f} at 20 Torr, {S_atm:.2f} at 760 Torr")
show("exponent of k_cap*S at 20 Torr", slope_falloff, "", 2)
print("tests ok")
```

Output:

```
INPUTS (rough round values)
temperature: 700 K
pressure: 20 Torr
radical mass: 76 u
C6: 200 eV angstrom^6
C8/C6: 10 angstrom^2
bond energy: 2.8 eV
bond length: 2.4 angstrom
Morse range parameter: 1.6 1/angstrom
oscillators in molecule: 18
oscillator quantum: 0.1 eV
dissociation prefactor: 1e+16 1/s
collision efficiency: 0.1
collision radius: 4 angstrom
carrier gas mass: 2 u
radical density: 1e+12 cm^-3
CAPTURE
critical b, trajectories (reduced units): 1.543
critical b, formula (reduced units): 1.5431
kT: 0.06032 eV
mean captured energy 5kT/3: 0.1005 eV
barrier radius at that energy: 3.981 angstrom
critical b at that energy: 4.875 angstrom
cross section there: 74.67 angstrom^2
largest captured L there: 208.4 hbar
k_cap, formula: 4.9913e-10 cm^3/s
k_cap, formula: 4.9913e+14 angstrom^3/s
k_cap, numerical average: 4.9913e-10 cm^3/s
k_cap, angular momentum sum: 4.9914e-10 cm^3/s
numerical mean captured energy / kT: 1.6667
numerical exponent, inverse sixth: 0.1667
numerical exponent, inverse fourth: -0.0000
k_cap at 500 K: 4.719e-10 cm^3/s
k_cap at 900 K: 5.205e-10 cm^3/s
ratio k_cap(900 K)/k_cap(500 K): 1.103
singlet fraction: 0.25
singlet capture coefficient: 1.248e-10 cm^3/s
radical half-life if all stabilised: 8.01 ms
NEGLECTED EFFECTS
barrier quantum: 0.00289 eV
relative tunnelling correction at mean captured energy: 9.6e-05
k with C8 / k_cap: 1.14
bond attraction at barrier radius: 0.429 eV
dispersion at barrier radius: 0.0503 eV
radius where Morse attraction and dispersion are equal: 7.93 angstrom
temperature with barrier there, dispersion alone: 11 K
with Morse bond tail, 1 K: k/k_cap 1.008, exponent 0.180
with Morse bond tail, 10 K: k/k_cap 1.112, exponent 0.245
with Morse bond tail, 100 K: k/k_cap 1.412, exponent 0.286
with Morse bond tail, 700 K: k/k_cap 1.765, exponent 0.270
same at 700 K, times 1/4 for facing: 0.44
mean excess energy of new molecule: 0.424 eV
effective collision rate: 3.8e+07 1/s
stabilised fraction, return to radicals the only exit: 0.68 at 20 Torr, 0.96 at 760 Torr
exponent of k_cap*S at 20 Torr: -1.6
tests ok
```
